# Why screening pulls RPA Kohn-Sham gaps back toward LDA: a program that tests the result

```python
# Result under test: for Kohn-Sham (KS) orbitals of a local potential, the RPA
# exchange-correlation energy responds to a potential change like exact exchange
# with the bare interaction w replaced by W(i omega) = w / (1 - w chi0).
# Screening thus removes most of the exact-exchange (EXX) opening of the KS gap.
# Model: chain of period A, FLAV flavours, one filled band per flavour,
# interaction U exp(-x^2/(2 B^2)). Potentials are sum_m 2 v_m cos(m Q x).
# Internal units: hartree and bohr. chi is stored per flavour.
# The term -N w(x=0)/2 is constant at fixed N and is dropped from energies.
import numpy as np
from numpy.polynomial import Chebyshev
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import root
from scipy.special import erfc

HA = sc.physical_constants['Hartree energy in eV'][0]
NM = sc.physical_constants['Bohr radius'][0] * 1e9
A, B, U = 0.25 / NM, 0.10 / NM, 6.0 / HA
FLAV, NK, STEP = 8, 48, 5e-4
V_LDA = 0.75 / HA
Q = 2 * np.pi / A
PW = np.arange(-4, 5)
NPW = len(PW)
RG = np.arange(-2, 3)
EYE = np.eye(len(RG))

# Frequency grid: a static point of zero weight, then a mapped Gauss grid.
t, wt_t = np.polynomial.legendre.leggauss(20)
t, wt_t = (t + 1) / 2, wt_t / 2
OM = np.concatenate(([0.0], 0.3 * t / (1 - t)))
WF = np.concatenate(([0.0], 0.3 * wt_t / (1 - t) ** 2))


def interaction(q, width=B):
    return U * width * np.sqrt(2 * np.pi) * np.exp(-0.5 * (q * width) ** 2)


def potential_matrix(v):
    p = np.zeros((NPW, NPW))
    for m, vm in enumerate(v, 1):
        p += vm * (np.eye(NPW, k=m) + np.eye(NPW, k=-m))
    return p


def bands(v, k):
    kin = 0.5 * ((k[:, None] + PW) * Q) ** 2
    return np.linalg.eigh(potential_matrix(v) + kin[:, :, None] * np.eye(NPW))


def mesh(nk):
    return (np.arange(nk) - nk // 2) / nk


def gap(v):
    e = bands(v, np.array([0.5]))[0][0]
    return e[1] - e[0]


def harmonics(c):
    """Fourier coefficients 1..8 of the density of one flavour."""
    o = c[:, :, 0]
    return np.array([np.sum(o[:, :-m] * o[:, m:]) for m in range(1, NPW)]) \
        / (len(c) * A)


def density(v, nk):
    return FLAV * harmonics(bands(v, mesh(nk))[1])


def shifted_states(c):
    pad = np.zeros((len(c), NPW + 6, NPW))
    pad[:, 3:3 + NPW] = c
    return np.stack([pad[:, 3 + s:3 + s + NPW] for s in range(-2, 4)], axis=1)


def q_mesh(nk):
    nq = nk // 2 + 1
    weight = np.full(nq, 2.0)
    weight[0] = weight[-1] = 1.0
    return (np.arange(nq)[:, None] / nk + RG) * Q, weight


def response(v, nk=NK):
    e, c = bands(v, mesh(nk))
    sh = shifted_states(c)
    q, weight = q_mesh(nk)
    nq = len(q)
    chi = np.zeros((nq, len(OM), 5, 5))
    s_exc, s_occ = np.zeros((nq, 5)), np.zeros((nq, 5))
    for iq in range(nq):
        target = np.arange(nk) + iq
        j, fold = target % nk, target // nk
        states = sh[j[:, None], np.arange(5)[None, :] + fold[:, None]]
        amp = np.einsum('kg,krgn->rkn', c[:, :, 0], states)
        s_occ[iq] = np.sum(amp[:, :, 0] ** 2, axis=1) / (nk * A)
        exc = amp[:, :, 1:].reshape(5, -1)
        s_exc[iq] = np.sum(exc ** 2, axis=1) / (nk * A)
        d = (e[j, 1:] - e[:, :1]).reshape(-1)
        kern = 2 * d / (OM[:, None] ** 2 + d ** 2)
        chi[iq] = -(exc[None] * kern[:, None, :]) @ exc.T / (nk * A)
    return dict(e=e, c=c, sh=sh, q=q, weight=weight, chi=chi, nk=nk,
                s_exc=s_exc, s_occ=s_occ, n=harmonics(c))


def coupled(r, flav=FLAV, width=B):
    sq = np.sqrt(interaction(r['q'], width))
    y = flav * sq[:, None, :, None] * r['chi'] * sq[:, None, None, :]
    return sq, y


def energies(r, flav=FLAV, width=B):
    """Per cell: exchange, exchange + RPA correlation, second-order ring."""
    sq, y = coupled(r, flav, width)
    x = 0.5 * flav * (r['weight'] @ np.sum(sq ** 2 * r['s_exc'], axis=1))
    logdet = np.linalg.slogdet(EYE - y)[1]
    rpa = r['weight'] @ logdet @ WF / (2 * np.pi)
    y2 = np.einsum('qwij,qwji->qw', y, y)
    second = -0.5 * (r['weight'] @ y2 @ WF) / (2 * np.pi)
    return np.array([x, rpa, second]) / r['nk']


def xc_potentials(v, nk):
    """Local potentials of EXX (row 0) and RPA (row 1)."""
    h = len(v)
    grad, jac = np.zeros((2, h)), np.zeros((h, h))
    for m in range(h):
        d = np.zeros(h)
        d[m] = STEP
        rp, rm = response(v + d, nk), response(v - d, nk)
        grad[:, m] = (energies(rp) - energies(rm))[:2] / (2 * STEP)
        jac[:, m] = FLAV * (rp['n'] - rm['n'])[:h] / (2 * STEP)
    return np.linalg.solve(jac.T, grad.T / (2 * A)).T


def hartree(v, nk):
    h = len(v)
    return interaction(np.arange(1, h + 1) * Q) * density(v, nk)[:h]


def solve_oep(kind, v_ext, start, nk=NK):
    def residual(v):
        return v - v_ext[:len(v)] - hartree(v, nk) - xc_potentials(v, nk)[kind]
    sol = root(residual, start, tol=1e-9, options={'eps': 1e-8})
    assert np.max(np.abs(residual(sol.x))) < 1e-6
    return sol.x


def total_energy(v, v_ext, kind):
    r = response(v)
    h = len(v)
    n = FLAV * r['n'][:h]
    kinetic = FLAV * np.mean(r['e'][:, 0]) - 2 * A * np.dot(v, n)
    coul = A * np.sum(interaction(np.arange(1, h + 1) * Q) * n ** 2)
    return kinetic + 2 * A * np.dot(v_ext[:h], n) + coul + energies(r)[kind]


# Uniform gas with the same interaction, giving the LDA.
gx, gw = np.polynomial.legendre.leggauss(40)
gx, gw = (gx + 1) / 2, gw / 2


def gas_energy(n, linear=False):
    kf = np.pi * n / FLAV
    q = np.concatenate((2 * kf * gx, 2 * kf + 7 / B * gx))[:, None]
    wq = np.concatenate((2 * kf * gw, 7 / B * gw))
    u = kf * gx / (1 - gx)
    wu = kf * gw / (1 - gx) ** 2
    chi = np.log((u ** 2 + (q / 2 + kf) ** 2)
                 / (u ** 2 + (q / 2 - kf) ** 2)) / (2 * np.pi * q)
    y = FLAV * interaction(q) * chi
    f = y if linear else np.log1p(y)
    return wq @ (q * f) @ wu / (2 * np.pi ** 2)


N0 = FLAV / A
DOMAIN = [0.5 * N0, 1.7 * N0]


def gas_fit(linear):
    return Chebyshev.interpolate(
        lambda ns: np.array([gas_energy(n, linear) for n in ns]), 13, DOMAIN)


gas_vxc = gas_fit(False).deriv()
gas_vx = gas_fit(True).deriv()
kf0 = np.pi / A
assert abs(gas_vx(N0) - U / 2 * erfc(np.sqrt(2) * kf0 * B)) < 2e-5


def lda_potential(v, nk=NK):
    theta = 2 * np.pi * np.arange(64) / 64
    n_m = density(v, nk)
    n = N0 + sum(2 * nm * np.cos(m * theta) for m, nm in enumerate(n_m, 1))
    assert DOMAIN[0] < n.min() and n.max() < DOMAIN[1]
    vx = gas_vxc(n)
    return np.array([np.mean(vx * np.cos(m * theta)) for m in (1, 2, 3)]), n


# External potential for which the LDA KS potential is a single cosine.
v_lda = np.array([V_LDA, 0.0, 0.0])
vxc_lda, n_lda = lda_potential(v_lda)
v_ext = v_lda - hartree(v_lda, NK) - vxc_lda
trial = v_ext.copy()
for _ in range(80):
    trial = 0.5 * trial + 0.5 * (v_ext + hartree(trial, NK)
                                 + lda_potential(trial)[0])
assert abs(gap(trial) - gap(v_lda)) < 1e-6

# Exchange from fluctuations, compared with occupied states only.
r0 = response(v_lda)
r_big = response(np.array([2 * V_LDA, 0.0, 0.0]))
occ_x = [-0.5 * FLAV * r['weight'] @ np.sum(interaction(r['q']) * r['s_occ'],
         axis=1) / NK for r in (r0, r_big)]
dx_fluct = energies(r_big)[0] - energies(r0)[0]
assert abs(dx_fluct - (occ_x[1] - occ_x[0])) < 1e-3 * abs(dx_fluct)
sq0, y0 = coupled(r0)
x_freq = -(r0['weight'] @ np.trace(y0, axis1=2, axis2=3) @ WF) / (2 * np.pi * NK)
assert abs(x_freq / energies(r0)[0] - 1) < 1e-3

# Drives: derivatives of the energies with respect to the first harmonic.
dv = np.array([STEP, 0.0, 0.0])
rp, rm = response(v_lda + dv), response(v_lda - dv)


def drives(flav=FLAV, width=B):
    return (energies(rp, flav, width) - energies(rm, flav, width)) / (2 * STEP)


drive_x, drive_rpa, drive_2 = drives()
W0 = sq0[:, None, :, None] * np.linalg.inv(EYE - y0) * sq0[:, None, None, :]
dchi = (rp['chi'] - rm['chi']) / (2 * STEP)
drive_W = -FLAV * (r0['weight'] @ np.einsum('qwij,qwji->qw', W0, dchi) @ WF) \
    / (2 * np.pi * NK)
assert abs(drive_W - drive_rpa) < 2e-3 * abs(drive_x)
assert drive_x < 0
ratio = drive_rpa / drive_x
ratio_two = np.divide(*drives(flav=2)[[1, 0]])
ratio_long = np.divide(*drives(width=2 * B)[[1, 0]])
assert ratio < ratio_two


def one_pole(eps):
    return 2 / (np.sqrt(eps) * (np.sqrt(eps) + 1))


for eps in (1.5, 4.0, 16.0):
    top = quad(lambda o: 1 / ((o * o + 1) * (o * o + eps)), 0, np.inf)[0]
    low = quad(lambda o: 1 / (o * o + 1) ** 2, 0, np.inf)[0]
    assert abs(top / low - one_pole(eps)) < 1e-7
eps_q = 1 - np.diagonal(y0[:, 0], axis1=1, axis2=2)
part = r0['weight'][:, None] * interaction(r0['q']) * (rp['s_exc'] - rm['s_exc'])
ratio_pole = np.sum(part * one_pole(eps_q)) / np.sum(part)
eps_mean = np.sum(part * eps_q) / np.sum(part)
assert abs(ratio_pole - ratio) < 0.2

# Self-consistent EXX and RPA in the same external potential.
pot_same = xc_potentials(v_lda[:2], NK)
v_exx = solve_oep(0, v_ext, v_lda[:2])
v_rpa = solve_oep(1, v_ext, v_lda[:2])
for kind, v in ((0, v_exx), (1, v_rpa)):
    e_mid = total_energy(v, v_ext, kind)
    for m in range(2):
        d = np.zeros(2)
        d[m] = STEP
        slope = (total_energy(v + d, v_ext, kind)
                 - total_energy(v - d, v_ext, kind)) / (2 * STEP)
        assert abs(slope) < 5e-3 * abs(drive_x)
        assert min(total_energy(v + 8 * d, v_ext, kind),
                   total_energy(v - 8 * d, v_ext, kind)) > e_mid
g_lda, g_exx, g_rpa = gap(v_lda), gap(v_exx), gap(v_rpa)
cancelled = (g_exx - g_rpa) / (g_exx - g_lda)
assert g_exx > g_lda and 0.5 < cancelled < 1.5
fine = [gap(solve_oep(kind, v_ext, np.append(v, 0.0), 64))
        for kind, v in ((0, v_exx), (1, v_rpa))]
change = max(abs(fine[0] - g_exx), abs(fine[1] - g_rpa))
assert change * HA < 0.03


# Self-energy of the band-edge states, without the common constant.
def self_energy(v, nk, screened, self_sign=1.0):
    r = response(v, nk)
    sq, y = coupled(r)
    if screened:
        w = sq[:, None, :, None] * np.linalg.inv(EYE - y) * sq[:, None, None, :]
    else:
        w = np.zeros_like(y) + EYE * (sq ** 2)[:, None, None, :]
    sigma, occupied = np.zeros(2), np.zeros(2)
    for iq, weight in enumerate(r['weight']):
        rho = np.einsum('gn,rgm->rnm', r['c'][0][:, :2], r['sh'][iq, :5])
        mat = np.einsum('rnm,wrs,snm->wnm', rho, w[iq], rho)
        d = r['e'][iq][None, :] - r['e'][0, :2][:, None]
        sign = np.ones((2, NPW))
        sign[:, 0] = -1
        if iq == 0:
            sign[0, 0], sign[1, 1] = -self_sign, self_sign
        lor = 2 * d / (OM[1:, None, None] ** 2 + d ** 2)
        dyn = np.einsum('w,wnm->nm', WF[1:], (mat[1:] - mat[0]) * lor) / np.pi
        sigma += weight * 0.5 * np.sum(sign * mat[0] + dyn, axis=1) / (nk * A)
        occupied -= weight * mat[0, :, 0] / (nk * A)
    return sigma, occupied


def ring_energy(v, f, nk):
    """RPA energy of the whole ring for arbitrary occupations f[k, band]."""
    e, c = bands(v, mesh(nk))
    sh = shifted_states(c)
    q, weight = q_mesh(nk)
    out = 0.0
    for iq in range(len(q)):
        target = np.arange(nk) + iq
        j, fold = target % nk, target // nk
        states = sh[j[:, None], np.arange(5)[None, :] + fold[:, None]]
        rho = np.einsum('kgn,krgm->rknm', c, states).reshape(5, -1)
        d = (e[j][:, None, :] - e[:, :, None]).reshape(-1)
        df = (f[:, :, None] - f[j][:, None, :]).reshape(-1)
        kern = df / (1j * OM[1:, None] - d)
        chi = (rho[None] * kern[:, None, :]) @ rho.T / (nk * A)
        y = FLAV * chi * interaction(q[iq])
        logdet = np.linalg.slogdet(EYE - y)[1]
        out += weight[iq] * np.dot(WF[1:], logdet) / (2 * np.pi)
    return out


small = 8
sig_small = self_energy(v_rpa, small, True, self_sign=0.0)[0]
for band in (0, 1):
    vals = []
    for s in (1, -1):
        f = np.zeros((small, NPW))
        f[:, 0] = 1
        f[0, band] += s * 1e-3
        vals.append(ring_energy(v_rpa, f, small))
    assert abs((vals[0] - vals[1]) / (2e-3 * FLAV) - sig_small[band]) < 1e-4
sig_bare, sig_occ = self_energy(v_exx, NK, False)
assert abs(np.diff(sig_bare)[0] - np.diff(sig_occ)[0]) < 1e-4


def discontinuity(v, screened):
    vxc = v - v_ext[:len(v)] - hartree(v, NK)
    c = bands(v, mesh(NK))[1][0][:, :2]
    local = np.diag(c.T @ potential_matrix(vxc) @ c)
    return np.diff(self_energy(v, NK, screened)[0] - local)[0]


disc_exx, disc_rpa = discontinuity(v_exx, False), discontinuity(v_rpa, True)

# Scales for neglected effects. The second-order ring term divided by FLAV has
# the magnitude of second-order exchange only for a contact interaction. For the
# finite range used here, second-order exchange is several times smaller.
sox_shift = abs(drive_2 / FLAV * (g_exx - g_rpa) / (drive_x - drive_rpa))
kT = sc.k * 300 / sc.e
e_f = bands(v_rpa, np.linspace(-0.5, 0.5, 4000, endpoint=False))[0] * HA
mu = 0.5 * (e_f[:, 0].max() + e_f[:, 1].min())
carriers = FLAV * np.mean(1 / (np.exp((e_f[:, 1] - mu) / kT) + 1))

print(f"period: {A * NM:.3f} nm")
print(f"interaction strength U: {U * HA:.2f} eV")
print(f"interaction range b: {B * NM:.3f} nm")
print(f"flavours = electrons per cell: {FLAV}")
print(f"free-band Fermi energy: {0.5 * kf0 ** 2 * HA:.3f} eV")
print(f"LDA KS cosine amplitude 2 v_1: {2 * V_LDA * HA:.3f} eV")
print(f"external potential amplitude 2 v_1: {2 * v_ext[0] * HA:.3f} eV")
print(f"external potential amplitude 2 v_2: {2 * v_ext[1] * HA:.4f} eV")
print(f"LDA density minimum / mean: {n_lda.min() / N0:.3f}")
print(f"LDA density maximum / mean: {n_lda.max() / N0:.3f}")
print("Amplitude 2 v_1 of the xc potential at the LDA density:")
print(f"  LDA: {2 * vxc_lda[0] * HA:.4f} eV")
print(f"  EXX: {2 * pot_same[0, 0] * HA:.4f} eV")
print(f"  RPA: {2 * pot_same[1, 0] * HA:.4f} eV")
print(f"exchange drive dE_x/dv_1 per cell: {drive_x:.4f} (dimensionless)")
print(f"RPA drive dE_xc/dv_1 per cell: {drive_rpa:.4f} (dimensionless)")
print(f"same RPA drive from W: {drive_W:.4f} (dimensionless)")
print(f"surviving drive fraction, full RPA: {ratio:.3f}")
print(f"surviving drive fraction, one-pole estimate: {ratio_pole:.3f}")
print(f"drive-weighted static dielectric function: {eps_mean:.3f}")
print(f"one-pole surviving fraction at epsilon 4: {one_pole(4.0):.3f}")
print(f"one-pole surviving fraction at epsilon 16: {one_pole(16.0):.3f}")
print(f"surviving drive fraction with 2 flavours: {ratio_two:.3f}")
print(f"LDA KS gap: {g_lda * HA:.3f} eV")
print(f"EXX KS gap: {g_exx * HA:.3f} eV")
print(f"RPA KS gap: {g_rpa * HA:.3f} eV")
print(f"EXX opening above LDA: {(g_exx - g_lda) * HA:.3f} eV")
print(f"RPA gap minus LDA gap: {(g_rpa - g_lda) * HA:.3f} eV")
print(f"fraction of EXX opening cancelled: {cancelled:.3f}")
print(f"EXX discontinuity: {disc_exx * HA:.3f} eV")
print(f"RPA discontinuity: {disc_rpa * HA:.3f} eV")
print(f"EXX fundamental gap: {(g_exx + disc_exx) * HA:.3f} eV")
print(f"RPA fundamental gap: {(g_rpa + disc_rpa) * HA:.3f} eV")
print(f"largest gap change, finer mesh and potential: {change * HA:.5f} eV")
print(f"second-order ring term / flavours, as gap shift: {sox_shift * HA:.3f} eV")
print(f"surviving drive fraction, range doubled: {ratio_long:.3f}")
print(f"thermal energy at 300 K: {kT:.4f} eV")
print(f"thermal electrons per cell at 300 K: {carriers:.2e}")
print("PASS")
```

Running it gives:

```
period: 0.250 nm
interaction strength U: 6.00 eV
interaction range b: 0.100 nm
flavours = electrons per cell: 8
free-band Fermi energy: 6.016 eV
LDA KS cosine amplitude 2 v_1: 1.500 eV
external potential amplitude 2 v_1: 1.916 eV
external potential amplitude 2 v_2: -0.0212 eV
LDA density minimum / mean: 0.748
LDA density maximum / mean: 1.266
Amplitude 2 v_1 of the xc potential at the LDA density:
  LDA: 0.1141 eV
  EXX: 0.6793 eV
  RPA: 0.3350 eV
exchange drive dE_x/dv_1 per cell: -0.7045 (dimensionless)
RPA drive dE_xc/dv_1 per cell: -0.3467 (dimensionless)
same RPA drive from W: -0.3467 (dimensionless)
surviving drive fraction, full RPA: 0.492
surviving drive fraction, one-pole estimate: 0.415
drive-weighted static dielectric function: 3.264
one-pole surviving fraction at epsilon 4: 0.333
one-pole surviving fraction at epsilon 16: 0.100
surviving drive fraction with 2 flavours: 0.764
LDA KS gap: 1.500 eV
EXX KS gap: 2.038 eV
RPA KS gap: 1.695 eV
EXX opening above LDA: 0.538 eV
RPA gap minus LDA gap: 0.195 eV
fraction of EXX opening cancelled: 0.637
EXX discontinuity: 0.739 eV
RPA discontinuity: 0.507 eV
EXX fundamental gap: 2.777 eV
RPA fundamental gap: 2.202 eV
largest gap change, finer mesh and potential: 0.00011 eV
second-order ring term / flavours, as gap shift: 0.117 eV
surviving drive fraction, range doubled: 0.350
thermal energy at 300 K: 0.0259 eV
thermal electrons per cell at 300 K: 6.96e-16
PASS
```
